# A dopant sheet buried by epitaxial growth

**Model and conventions.** The coordinate $x$ is fixed in the crystal and points in the growth direction. The substrate fills $x<0$. From $t=0$ a layer grows at constant speed $v>0$, so the surface lies at $x=h=vt$. The premises are:

- The dopant concentration $C(x,t)$ obeys Fick's law with one constant diffusivity $D$ in substrate and layer. There is no drift, trapping or surface segregation.
- No dopant evaporates and none arrives from the gas.
- At $t=0$ a dose $Q$ per unit area lies as a sheet of zero thickness just inside the starting surface.
- $C$ and its gradient vanish as $x\to-\infty$.

Subscripts $x$, $y$, $t$ denote partial derivatives, and $\operatorname{erfc}z=1-\operatorname{erf}z=(2/\sqrt\pi)\int_z^\infty e^{-u^2}du$.

## Problem 1. The moving surface

Find the boundary condition at $x=vt$.

**Solution.** In the solid,

$$C_t=D\,C_{xx},\qquad x<vt. \tag{1}$$

The dose is conserved. By Leibniz's rule and (1),

$$0=\frac{d}{dt}\int_{-\infty}^{vt}C\,dx=\big[vC+D\,C_x\big]_{x=vt}. \tag{2}$$

The diffusive flux $-DC_x$ that reaches the surface therefore supplies the dopant $vC$ built into new material per unit area and time.

## Problem 2. A fixed boundary value

Transform (1) and (2) into a problem with a fixed boundary and a prescribed value on it.

**Solution.** Let $y=vt-x\ge0$ be the depth below the current surface, and put $c(y,t)=C(vt-y,t)$. Then $c_y=-C_x$ and $c_t=C_t+vC_x$, so

$$c_t=D\,c_{yy}-v\,c_y,\qquad \big[vc-D\,c_y\big]_{y=0}=0.$$

In this frame the dopant drifts away from an impermeable wall. Define the fraction of the dose that lies deeper than $y$:

$$F(y,t)=\frac1Q\int_y^\infty c(y',t)\,dy',\qquad c=-QF_y.$$

Integrating the equation for $c$ from $y$ to infinity gives $QF_t=vc-Dc_y$, that is,

$$F_t=D\,F_{yy}-v\,F_y. \tag{3}$$

The whole dose lies below the surface, and initially none lies at a finite depth. Hence

$$F(0,t)=1,\qquad F(y>0,\,0)=0,\qquad F(\infty,t)=0. \tag{4}$$

## Problem 3. Solution by a weighted image

Show that if $f(y,t)$ solves (3), so does $g=e^{vy/D}f(-y,t)$. Use this to find $F$.

**Solution.** Let primes denote derivatives of $f$ with respect to its first argument, taken at $-y$. Then

$$g_y=e^{vy/D}\Big(\frac vD f-f'\Big),\qquad g_{yy}=e^{vy/D}\Big(\frac{v^2}{D^2}f-\frac{2v}{D}f'+f''\Big).$$

It follows that $Dg_{yy}-vg_y=e^{vy/D}(Df''-vf')=g_t$, as claimed.

The functions $\operatorname{erfc}[\pm x/(2\sqrt{Dt})]$ solve (1), so $\operatorname{erfc}[\pm(vt-y)/(2\sqrt{Dt})]$ solve (3). Average the one with the minus sign and the image of the one with the plus sign:

$$F=\frac12\operatorname{erfc}\frac{y-vt}{2\sqrt{Dt}}+\frac12\,e^{vy/D}\operatorname{erfc}\frac{y+vt}{2\sqrt{Dt}}. \tag{5}$$

At $y=0$, the relation $\operatorname{erfc}(-z)+\operatorname{erfc}z=2$ gives $F=1$. For the other two conditions use

$$\frac{vy}{D}-\frac{(y+vt)^2}{4Dt}=-\frac{(y-vt)^2}{4Dt} \tag{6}$$

and $\operatorname{erfc}z\le e^{-z^2}$ for $z\ge0$. The second term of (5) is then at most $\tfrac12\exp[-(y-vt)^2/4Dt]$. Both terms vanish as $t\to0$ at fixed $y>0$, and as $y\to\infty$ at fixed $t$. Thus (5) satisfies (4). It is bounded, and by the maximum principle the bounded solution is unique.

## Problem 4. The concentration profile

Find $C(x,t)$.

**Solution.** Form $c=-QF_y$. Differentiating the two error functions gives two Gaussians. By (6) they are equal, each being $Q\exp[-(y-vt)^2/4Dt]/\sqrt{4\pi Dt}$. Differentiating the factor $e^{vy/D}$ gives a third term. With $y=vt-x$,

$$\boxed{C(x,t)=Q\left[\frac{e^{-x^2/4Dt}}{\sqrt{\pi Dt}}-\frac{v}{2D}\,e^{v(vt-x)/D}\operatorname{erfc}\frac{2vt-x}{2\sqrt{Dt}}\right]} \tag{7}$$

for $x\le vt$ and $t>0$. The dose is $Q[F(0,t)-F(\infty,t)]=Q$. Condition (2) holds because $vc-Dc_y=QF_t$ and $F$ is constant at $y=0$.

## Problem 5. From half-Gaussian to full Gaussian

Show that the shape of (7) depends on one parameter, that $C$ is positive, and find the early and late limits.

**Solution.** Define

$$\ell=\frac Dv,\qquad a=\frac{vt}{2\sqrt{Dt}}=\sqrt{\frac{h}{4\ell}},\qquad \xi=\frac{x}{2\sqrt{Dt}}\le a .$$

Then $\sqrt{Dt}=2\ell a$, and the exponent in the second term of (7) is $4a(a-\xi)=(2a-\xi)^2-\xi^2$. With $E(z)=e^{z^2}\operatorname{erfc}z$,

$$C=\frac{Q\,e^{-\xi^2}}{\sqrt{\pi Dt}}\Big[1-\sqrt\pi\,a\,E(2a-\xi)\Big]. \tag{8}$$

The shape is fixed by $a$, the ratio of the layer thickness to the diffusion length $2\sqrt{Dt}$.

Integration by parts gives $\sqrt\pi\operatorname{erfc}z=e^{-z^2}/z-\int_z^\infty u^{-2}e^{-u^2}du$ for $z>0$. The last integral lies between $0$ and $e^{-z^2}/2z^3$, so

$$\frac1z-\frac1{2z^3}<\sqrt\pi\,E(z)<\frac1z. \tag{9}$$

Since $2a-\xi\ge a$, the upper bound makes the bracket in (8) positive. By (2) the slope at the surface is then negative, so the maximum of $C$ lies below the surface.

*Early times, $a\ll1$.* Because $E\le1$ for non-negative argument, the bracket differs from $1$ by at most $\sqrt\pi\,a$. The range of $\xi$ shrinks to $\xi\le0$, and

$$C\to\frac{Q}{\sqrt{\pi Dt}}\,e^{-x^2/4Dt},\qquad x\le0.$$

This is a half-Gaussian with the whole dose in the substrate.

*Late times, $a\gg1$.* At fixed $\xi$, (9) gives $\sqrt\pi\,aE(2a-\xi)=\tfrac12+\xi/4a+O(a^{-2})$. Hence

$$C=C_G\Big[1-\frac{\xi}{2a}+O(a^{-2})\Big],\qquad C_G=\frac{Q}{\sqrt{4\pi Dt}}\,e^{-x^2/4Dt}. \tag{10}$$

The limit $C_G$ is the full Gaussian of a sheet in an infinite crystal. At the starting interface the ratio

$$\rho=\frac{C(0,t)}{C_G(0,t)}=2\Big[1-\sqrt\pi\,a\,E(2a)\Big] \tag{11}$$

goes from $2$ to $1$. Take $a=1$ as the crossover between the two shapes. It corresponds to $h=4\ell$ and $t=4D/v^2$.

## Problem 6. Surface concentration and division of the dose

Find the concentration $C_s$ at the growing surface and the fraction $\varphi$ of the dose in the grown layer.

**Solution.** Put $\xi=a$ in (8):

$$C_s=\frac{Q}{2\ell}\,\frac{I(a)}{a},\qquad I(a)=\frac{e^{-a^2}}{\sqrt\pi}-a\operatorname{erfc}a. \tag{12}$$

Here $I>0$ and $dI/da=-\operatorname{erfc}a<0$, so $C_s$ falls monotonically. The lower bound in (9) gives $I<e^{-a^2}/(2\sqrt\pi\,a^2)$, and therefore

$$C_s<\frac{Q}{4\sqrt\pi\,\ell\,a^3}\,e^{-h/4\ell}.$$

At large thickness the surface concentration thus falls at least exponentially, on the length $4\ell$.

The starting interface lies at depth $y=vt$. From (5),

$$\varphi=1-F(vt,t)=\tfrac12\big[1-E(2a)\big]. \tag{13}$$

By (9), $dE/dz=2zE-2/\sqrt\pi$ is negative. So $\varphi$ rises from $0$ toward $\tfrac12$, and at every finite time the substrate holds more than half of the dose.

## Problem 7. Centroid and width

With $\langle x^n\rangle=Q^{-1}\int_{-\infty}^{vt}x^nC\,dx$, find the centroid $\langle x\rangle$ and the variance $\sigma^2=\langle x^2\rangle-\langle x\rangle^2$.

**Solution.** Differentiate the moments, insert (1) and integrate by parts. The surface terms proportional to $vC+DC_x$ vanish by (2), which leaves

$$\frac{d\langle x\rangle}{dt}=-\frac{DC_s}{Q},\qquad \frac{d\langle x^2\rangle}{dt}=2D-2vt\,\frac{DC_s}{Q}.$$

Both moments start from zero. From $vt=4\ell a^2$ and (12), $(DC_s/Q)\,dt=4\ell I\,da$. Since $4I$ is the derivative of $\operatorname{erf}a+2aI$,

$$\langle x\rangle=-\ell\,\big[\operatorname{erf}a+2aI(a)\big], \tag{14}$$

$$\sigma^2=2Dt-32\,\ell^2\int_0^a u^2I(u)\,du-\langle x\rangle^2. \tag{15}$$

Two integrations by parts give

$$\int_0^\infty u^2I\,du=\frac1{6\sqrt\pi}\int_0^\infty u^4e^{-u^2}du=\frac1{16}.$$

For $a\to\infty$, therefore,

$$\langle x\rangle\to-\ell,\qquad \sigma^2-2Dt\to-3\ell^2.$$

Reflection at the surface leaves a lasting shift $D/v$ into the substrate. The first-order term in (10) is this shift: replacing $x$ by $x+\ell$ in $C_G$ multiplies it by $1-x\ell/2Dt=1-\xi/2a$ to first order in $\ell$.

## Problem 8. Phosphorus at a germanium regrowth interface

A phosphorus sheet of 10¹² cm⁻² lies on a germanium surface. Undoped germanium is regrown on it at 600 °C to a thickness of 50 nm. Model the system by the premises above, with an assumed diffusivity $D$ = 10⁻¹⁵ cm²/s at this temperature and an assumed growth rate $v$ = 0.05 nm/s. The temperature enters through these two parameters, and the results are those of the model.

(a) Find the crossover scales and follow the profile during growth.

(b) Describe the final profile.

(c) Find the thickness at which $C_s$ has fallen to 10¹⁵ cm⁻³.

(d) Repeat the growth to 50 nm at an assumed rate of 0.005 nm/s.

**Solution.** (a) The length $\ell=D/v$ is 2 nm. The crossover comes at a thickness of 8 nm, after 160 s. Equations (11) to (14) give:

| $h$ (nm) | $t$ (s) | $a$ | $\rho$ | $C_s$ (cm⁻³) | $\varphi$ | $\langle x\rangle$ (nm) |
|---|---|---|---|---|---|---|
| 0.5 | 10 | 0.250 | 1.45 | 3.49 × 10¹⁸ | 0.192 | −0.902 |
| 2 | 40 | 0.500 | 1.24 | 9.98 × 10¹⁷ | 0.286 | −1.44 |
| 8 | 160 | 1 | 1.09 | 1.26 × 10¹⁷ | 0.372 | −1.89 |
| 20 | 400 | 1.58 | 1.04 | 9.86 × 10¹⁵ | 0.415 | −1.99 |
| 50 | 1000 | 2.50 | 1.02 | 7.18 × 10¹³ | 0.445 | −2.00 |

(b) At the end of growth $\sqrt{Dt}$ is 10 nm. The concentration at the regrowth interface is 2.87 × 10¹⁷ cm⁻³, which is 1.9 % above the full-Gaussian value of 2.82 × 10¹⁷ cm⁻³. Equation (15) gives a standard deviation of 13.7 nm, against $\sqrt{2Dt}$ = 14.1 nm. The grown layer holds 44.5 % of the phosphorus.

(c) By (12) the condition is $I(a)/a=2\ell C_s/Q$, and the right side equals 4.00 × 10⁻⁴. The left side is monotonic, so there is one root, $a$ = 2.04. The thickness $h=4\ell a^2$ is 33.2 nm.

(d) Now $\ell$ is 20 nm and the final value of $a$ is 0.791, so growth ends before the crossover. The layer holds 34.6 % of the dose, and the centroid lies 17.7 nm inside the substrate. The final surface concentration is 2.96 × 10¹⁶ cm⁻³, which is 410 times that left by the faster growth.